\section*{Third-order self-energy of a binary alloy and its composition asymmetry}

Consider a crystal with one orbital per site and Hamiltonian
\begin{equation}
H=H_0+\sum_i \varepsilon_i\,|i\rangle\langle i| ,
\end{equation}
where $H_0$ is real, translation invariant and the same for every arrangement of atoms. Each site independently carries an atom A, of level $\varepsilon_A$, with probability $1-x$, or an atom B, of level $\varepsilon_B$, with probability $x$. Write $\Delta=\varepsilon_B-\varepsilon_A$ and $\bar\varepsilon=(1-x)\varepsilon_A+x\varepsilon_B$. The complex energy $z$, with $\mathrm{Im}\,z>0$, is measured from $\bar\varepsilon$. The Green function of the mean crystal and its site-diagonal element are
\begin{equation}
g=(z-H_0)^{-1},\qquad F(z)=g_{ii}(z).
\end{equation}
Angle brackets denote the average over arrangements, and the self-energy is defined by $\Sigma=g^{-1}-\langle G\rangle^{-1}$, with $G$ the Green function of one arrangement.

The disorder is carried by $u_i=\varepsilon_i-\bar\varepsilon$, which equals $-x\Delta$ on an A site and $(1-x)\Delta$ on a B site. Its mean is $-(1-x)x\Delta+x(1-x)\Delta=0$. The next two moments are
\begin{align}
\kappa_2=\langle u_i^2\rangle&=(1-x)x^2\Delta^2+x(1-x)^2\Delta^2=x(1-x)\Delta^2,\\
\kappa_3=\langle u_i^3\rangle&=-(1-x)x^3\Delta^3+x(1-x)^3\Delta^3\nonumber\\
&=x(1-x)\left[(1-x)^2-x^2\right]\Delta^3=x(1-x)(1-2x)\Delta^3 .
\end{align}
The third moment measures the skewness of the level distribution: for small $x$ most sites lie slightly below the mean and a few lie far above it, if $\Delta>0$.

Let $u$ be the diagonal matrix of the $u_i$. Iterating $G=g+guG$ and averaging gives $\langle G\rangle=g+gTg$, with
\begin{equation}
T=\langle ugu\rangle+\langle ugugu\rangle+\langle ugugugu\rangle+\dots ,
\end{equation}
because $\langle u\rangle=0$. Since $\langle G\rangle=g(1+Tg)$,
\begin{equation}
\Sigma=\left[1-(1+Tg)^{-1}\right]g^{-1}=(1+Tg)^{-1}T=T-TgT+\dots .
\end{equation}
The series for $T$ begins at order $\Delta^2$, so the subtraction $TgT$ begins at order $\Delta^4$. Through third order $\Sigma$ and $T$ therefore coincide. Independence of the sites and the zero mean give $\langle u_iu_j\rangle=\kappa_2\delta_{ij}$. They also give $\langle u_iu_ju_k\rangle=\kappa_3\delta_{ij}\delta_{jk}$, since a site that appears once contributes a factor zero. Hence
\begin{align}
\langle ugu\rangle_{ij}&=g_{ij}\langle u_iu_j\rangle=\delta_{ij}\kappa_2F,\\
\langle ugugu\rangle_{ij}&=\sum_k g_{ik}g_{kj}\langle u_iu_ku_j\rangle=\delta_{ij}\kappa_3F^2,
\end{align}
and the self-energy is
\begin{equation}
\Sigma_{ij}=\delta_{ij}\left[x(1-x)\Delta^2F+x(1-x)(1-2x)\Delta^3F^2\right]+O(\Delta^4).
\label{main}
\end{equation}
It is site-diagonal, hence independent of wave vector, to this order.

Under $x\to1-x$ the product $x(1-x)$ is unchanged and $1-2x$ changes sign. At fixed $z$, $\Delta$ and $H_0$, the skewness term is thus odd under composition exchange and vanishes at $x=1/2$. The symmetry extends to every order. At composition $1-x$ the values of $u_i$ are $-(1-x)\Delta$ with probability $x$ and $x\Delta$ with probability $1-x$, which are the negatives of the values at $x$ with the same probabilities. Therefore $\Sigma(1-x,\Delta)=\Sigma(x,-\Delta)$, and each odd order in $\Delta$ changes sign.

What is held fixed matters. If the names A and B are exchanged together with $x\to1-x$, $\Delta$ also changes sign and nothing physical has happened. If the absolute energy is fixed instead of $z$, then $\bar\varepsilon$ moves with $x$, $F$ is taken at two different points, and the oddness is lost, although the zero at $x=1/2$ remains.

The vanishing at equal composition concerns odd orders alone. For the fourth order, set $\kappa_4=\langle u^4\rangle-3\kappa_2^2=x(1-x)[1-6x(1-x)]\Delta^4$. The average of four factors is $\kappa_4$ when all sites coincide, plus $\kappa_2^2$ for each of the three ways of pairing them. Pairing first with second and third with fourth gives $\kappa_2^2F^2g_{ij}$, which the subtraction $TgT$ removes. The other two pairings survive:
\begin{equation}
\Sigma^{(4)}_{ij}=\delta_{ij}\left[\kappa_4F^3+\kappa_2^2F\,(g^2)_{ii}\right]+\kappa_2^2g_{ij}^3 .
\label{fourth}
\end{equation}
The last, crossed, term connects different sites and makes $\Sigma$ depend on wave vector.

These statements can be tested by averaging over all $2^7=128$ arrangements of a ring of seven sites, with matrix elements $-1$ between nearest and $-0.3$ between second neighbours. At $z=0.4+0.9i$ one has $F=-0.1193-0.4568i$, so $F^2=-0.1945+0.1090i$. For $x=0.2$ and $\Delta=1$, $\kappa_3=0.096$ and the formula gives $-0.01867+0.01046i$. The coefficient of $\Delta^3$ in the exact average is $-0.018669+0.010465i$; at $x=0.8$ it has the opposite sign, and at $x=0.5$ it is zero to the printed digits. The fourth-order coefficient at $x=0.5$ has magnitude 0.0073 on a site and 0.0021 between neighbours. With $\varepsilon_A=0$, $\Delta=1$ and the absolute energy fixed at the same value, the third-order terms at $x=0.2$ and $0.8$ fail to cancel by 28 percent of the magnitude of the former.

For transport one needs the level width $\Gamma=-2\,\mathrm{Im}\,\Sigma$. Just above the real axis $\mathrm{Im}\,F=-\pi\rho$, where $\rho$ is the density of states per site and spin. Since $\mathrm{Im}\,F^2=2\,\mathrm{Re}F\,\mathrm{Im}F$ and $\kappa_3/\kappa_2=(1-2x)\Delta$,
\begin{equation}
\Gamma=2\pi\rho\left(\kappa_2+2\kappa_3\mathrm{Re}F\right)
=2\pi\kappa_2\rho\left[1+2(1-2x)\Delta\,\mathrm{Re}F\right].
\label{width}
\end{equation}
At the lower edge $E_0$ of a three-dimensional band, $F=\int d\varepsilon\,\rho(\varepsilon)/(E_0-\varepsilon)$ is finite and negative, since all states lie above $E_0$. For $\Delta>0$ the skewness then lowers the width when $x<1/2$ and raises it when $x>1/2$.

The dilute limit shows why. One impurity of strength $\Delta$ has the repeated-scattering amplitude
\begin{equation}
t=\Delta+\Delta^2F+\Delta^3F^2+\dots=\frac{\Delta}{1-\Delta F},
\qquad
\mathrm{Im}\,t=\frac{\Delta^2\,\mathrm{Im}F}{|1-\Delta F|^2}.
\end{equation}
For $x\to0$, $xt$ less the mean shift $x\Delta$ reproduces (\ref{main}) to first order in $x$. With $\mathrm{Re}F<0$, a repulsive impurity has $|1-\Delta F|>1$ and scatters less than in the Born approximation: the wave is pushed off the site. An attractive impurity draws the wave in and, while $|\Delta F|$ is small, scatters more. For $x\to1$ the minority atom is A in a host of B, with strength $-\Delta$. The two ends of the composition range thus contain opposite impurities, and at $x=1/2$ their third-order effects cancel.

The expansion requires $|\Delta F|\ll1$. It fails for an attractive impurity near the binding threshold $\Delta F(E_0)=1$, and at the band edges of one- and two-dimensional crystals with a parabolic minimum, where $F$ diverges. In three dimensions there is a milder difficulty. Because $(g^2)_{ii}=-dF/dz$, the second term of (\ref{fourth}) is $-\kappa_2^2F\,dF/dz$, the first correction in the expansion of $\kappa_2F(z-\kappa_2F)$. It expresses the shift of the band edge, and it grows as the inverse square root of the energy above the edge. The remedy is to compare widths at equal kinetic energy $E$ above the alloy's own edge, that is, to evaluate $F$ at $z-\Sigma$. As $\Sigma$ begins at order $\Delta^2$, this alters $\kappa_2F$ first at order $\Delta^4$, and the third-order coefficient stands.

The width also gives the relaxation rate of the current. To third order all scattering events sit on one site, so an electron emerges with no preferred direction, the terms that scatter electrons into a state cancel in the current, and the relaxation time is $\tau=\hbar/\Gamma$. This holds for weak scattering, with interference between different sites neglected.

As an example take a thick, lightly doped channel of GaN in which Al replaces part of the Ga, at 300~K, with A = Ga and B = Al. Rough typical values are $\Delta=1.5$~eV, an effective mass of $0.25\,m_e$ and a volume $\Omega=0.022$~nm$^3$ per cation; $\Delta$ is the least certain. The true band is replaced by a simple cubic one with the same mass and site volume. Its spacing is $a=\Omega^{1/3}=0.280$~nm and its hopping energy is $h=\hbar^2/(2ma^2)=1.941$~eV. Mass, volume and $\Delta$ are held fixed as $x$ varies. At the edge
\begin{equation}
F=-\frac{1}{2h}\int_0^\infty ds\,e^{-3s}I_0(s)^3=-0.130\ \mathrm{eV}^{-1},
\end{equation}
which follows from writing $1/(3-\sum_\alpha\cos k_\alpha a)$ as an integral of an exponential over $s$ and averaging each cosine factor over the zone; $I_0$ is the modified Bessel function. At $E=kT=25.85$~meV, $\mathrm{Re}F$ is the same to three digits, and $\Delta\,\mathrm{Re}F=-0.195$. The binding threshold would be $1/F=-7.7$~eV, far from the $-1.5$~eV of a Ga atom in an Al-rich host. With $q=(kT/h)^{1/2}/a$, so that $qa=0.115$, the density of states is $\rho=qa/(4\pi^2h)=0.00151$~eV$^{-1}$.

For $x=0.2$, $\kappa_2=0.16\times2.25=0.36$~eV$^2$ and $\kappa_3=0.16\times0.6\times3.375=0.324$~eV$^3$. The edge moves by $\kappa_2F=-46.9$~meV in second order, which exceeds $kT$ and makes the choice of energy reference necessary, and by $\kappa_3F^2=+5.5$~meV in third. The second-order width at $kT$ is $2\pi\times0.36\times0.001506=3.41$~meV. The bracket in (\ref{width}) is $1-2\times0.6\times0.195=0.766$, which reduces the width to 2.61~meV, a rate of $4.0\times10^{12}$~s$^{-1}$. At $x=0.8$ the third-order shift is $-5.5$~meV, the bracket is 1.234 and the width is 4.20~meV.

Since $\rho\propto E^{1/2}$ and $\mathrm{Re}F$ is nearly constant, $\tau(E)=\tau(kT)(kT/E)^{1/2}$. The Boltzmann average for non-degenerate electrons is
\begin{equation}
\langle\tau\rangle=\frac{\int_0^\infty dE\,E^{3/2}\tau(E)e^{-E/kT}}{\int_0^\infty dE\,E^{3/2}e^{-E/kT}}
=\frac{\Gamma_{\!f}(2)}{\Gamma_{\!f}(5/2)}\,\tau(kT)=0.752\,\tau(kT),
\end{equation}
with $\Gamma_{\!f}$ the gamma function. The mobility $e\langle\tau\rangle/m$ limited by alloy disorder is 1020~cm$^2$/Vs at both compositions in second order. With the third-order width it becomes about 1340 at $x=0.2$ and 830 at $x=0.8$. At $x=0.5$ it is 650~cm$^2$/Vs with or without the third-order term.

Part of the higher orders can be judged with the coherent potential approximation, which chooses a site-diagonal $\Sigma$ such that one atom placed in the effective medium does not scatter on average. With $\mathcal G=F(z-\Sigma)$ and $u_A,u_B$ the two values of $u_i$,
\begin{equation}
(1-x)\frac{u_A-\Sigma}{1-(u_A-\Sigma)\mathcal G}+x\frac{u_B-\Sigma}{1-(u_B-\Sigma)\mathcal G}=0 .
\end{equation}
Clearing denominators and using the zero mean of $u$ leaves $\Sigma+\mathcal G(u_A-\Sigma)(u_B-\Sigma)=0$. As $u_Au_B=-\kappa_2$ and $u_A+u_B=(1-2x)\Delta$,
\begin{equation}
\Sigma=\kappa_2\mathcal G+(1-2x)\Delta\,\mathcal G\Sigma-\mathcal G\Sigma^2
=\kappa_2\mathcal G+\kappa_3\mathcal G^2+O(\Delta^4),
\end{equation}
in agreement with (\ref{main}). Solved in full at $E=kT$, it gives widths of 2.70, 5.20 and 4.29~meV at $x=0.2$, 0.5 and 0.8, against 2.61, 5.32 and 4.20~meV to third order. The difference of the widths at 0.8 and 0.2, divided by their sum, is 0.228 against 0.234.

This approximation omits the crossed term between different sites. To leading order in $qa$ its size follows from the long-distance form $g(r)=-a\,e^{iqr}/(4\pi hr)$. Averaged over directions, the term contributes to $\mathrm{Im}\,\Sigma$
\begin{equation}
-\frac{4\pi\kappa_2^2}{(4\pi h)^3}\int_0^\infty du\,\frac{\sin3u\,\sin u}{u^2}
=-\frac{\kappa_2^2}{32\pi h^3},
\end{equation}
the integral being $\pi/2$. Divided by the second-order value $-\kappa_2qa/(4\pi h)$ this is $\kappa_2/(8h^2qa)$, or about $+10$ percent at $x=0.2$ and $+16$ percent at $x=0.5$; corrections of relative order $qa$, here between a tenth and a fifth of these values, lower them somewhat. This fourth-order term is the same at $x$ and $1-x$, so it adds to both widths without imitating the skewness, but it exceeds the deviation of the coherent potential result from third order. At fifth order one more scattering can be inserted on either of the two sites, in four ways in all, which gives the crossed term $4\kappa_2\kappa_3F g_{ij}^3$ for $i\ne j$. It is odd under composition exchange. To leading order in $qa$ it changes the width by $4(\kappa_3/\kappa_2)F$ times the fourth-order crossed share, or about $-5$ percent of the second-order width at $x=0.2$ and $+5$ percent at $x=0.8$. A site-diagonal fifth-order crossed term, $\kappa_2\kappa_3\sum_{j\ne i}g_{ij}^4$, is also absent from the coherent potential approximation, but it changes the width by only about 0.2 percent here. Crossed scattering thus enlarges the difference of the widths at 0.8 and 0.2 by roughly a fifth. The even fourth-order term raises their sum as well, so the difference divided by the sum rises only from 0.234 to about 0.256, by roughly a tenth.

The size of the skewness term also depends on states far from the edge, because $\mathrm{Re}F$ is an integral over the whole band. A parabolic band cut off at a sphere of radius $K=(6\pi^2/\Omega)^{1/3}$ gives $F=-3/(\hbar^2K^2/2m)=-0.102$~eV$^{-1}$, and the correction at $x=0.2$ becomes $-18$ instead of $-23$ percent. A face-centred cubic band with nearest-neighbour hopping and the same mass and site volume, closer to the close-packed cation lattice, gives $F=-0.146$~eV$^{-1}$ and $-26$ percent. Among single-band models the sign and the zero do not depend on this choice, but the magnitude is uncertain by at least this spread; valence states below the edge, which contribute to $\mathrm{Re}F$ with the opposite sign, lie outside the model.

Real AlGaN channels break several of the assumptions. The mass rises with Al content; if it goes roughly from 0.22 to $0.28\,m_e$ between $x=0.2$ and 0.8, the factor $m^{3/2}$ in $\rho$ alone changes the width by a factor 1.44, compared with a factor 1.61 from skewness. A measured asymmetry would therefore not isolate the third-order term. Polar optical phonons of 92~meV, with rough dielectric constants 5.3 and 9.0, are absorbed at $kT$ at a golden-rule rate of $3.7\times10^{12}$~s$^{-1}$; adding this to the alloy rate at $x=0.2$ about halves the lifetime of the state. A channel may also be confined to a few nanometres, less than the electron wavelength $\lambda=15$~nm at $kT$. For the lowest level of a hard-walled layer of thickness $L$, the density of states per area $m/(2\pi\hbar^2)$ times the overlap $3/(2L)$ replaces $mq/(2\pi^2\hbar^2)$. The second-order width grows by $3\lambda/(4L)$, a factor 2.3 for $L=5$~nm. Smaller effects are degeneracy, which lowers the mobility by 4 percent at $10^{18}$~cm$^{-3}$, and nonparabolicity. The latter is governed by the ratio of $kT$ to the gap, which is below 0.01, but this ratio enters the mobility with a numerical factor that can approach ten, so the effect can reach several percent. The low-field result needs fields well below 14~kV/cm, where the drift speed at $x=0.2$ would reach the thermal speed. Clustering of like atoms would invalidate the independence of sites on which (\ref{main}) rests. The mobilities are accordingly values for one mechanism in this model; the numerical output lists them with the estimates used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
RING, exact average (energies in hoppings)
energy z = 0.4+0.9j, F = -0.11931-0.45684j
x=0.2: 3rd-order coefficient -0.018669 +0.010465i
x=0.5: 3rd-order coefficient +0.000000 +0.000000i
x=0.8: 3rd-order coefficient +0.018669 -0.010465i
x=0.5: |4th-order| same site 0.00732, neighbour 0.00212
oddness violation at fixed absolute energy: 0.283
EXAMPLE, rough GaN-based alloy values
delta = 1.5 eV, mass = 0.25 m_e, volume = 0.022 nm^3
T = 300 K, kT = 25.85 meV
site spacing = 0.2802 nm, hopping = 1.9410 eV
F at band edge = -0.13020 1/eV
Re F at kT = -0.13029 1/eV, delta*Re F = -0.1954
density of states at kT = 0.001506 1/eV per site and spin
single repulsive impurity: rate / Born rate = 0.700
single attractive impurity: rate / Born rate = 1.545
x=0.2: k2 = 0.3600 eV^2, k3 = +0.3240 eV^3
  edge shift: 2nd -46.87, 3rd +5.49 meV
  relative skewness correction to width = -0.2345
  width at kT: 2nd 3.407, to 3rd 2.608, CPA 2.698 meV
  rate to 3rd order = 3.962e+12 1/s
  alloy mobility: 2nd 1023, to 3rd 1336 cm2/Vs
x=0.5: k2 = 0.5625 eV^2, k3 = +0.0000 eV^3
  edge shift: 2nd -73.24, 3rd +0.00 meV
  relative skewness correction to width = +0.0000
  width at kT: 2nd 5.323, to 3rd 5.323, CPA 5.200 meV
  rate to 3rd order = 8.087e+12 1/s
  alloy mobility: 2nd 654, to 3rd 654 cm2/Vs
x=0.8: k2 = 0.3600 eV^2, k3 = -0.3240 eV^3
  edge shift: 2nd -46.87, 3rd -5.49 meV
  relative skewness correction to width = +0.2345
  width at kT: 2nd 3.407, to 3rd 4.205, CPA 4.287 meV
  rate to 3rd order = 6.389e+12 1/s
  alloy mobility: 2nd 1023, to 3rd 828 cm2/Vs
width asymmetry (0.8 vs 0.2): 3rd 0.2345, CPA 0.2275
NEGLECTED EFFECTS, estimates
x=0.2: crossed 4th-order / 2nd-order width = +0.103, free path = 36.9 nm
x=0.5: crossed 4th-order / 2nd-order width = +0.162, free path = 23.6 nm
k2*d(Re F)/dE at x=0.5 = -0.0018
spherical zone: F = -0.10173 1/eV, skewness at x=0.2 = -0.1831
mass drift 0.22 to 0.28 m_e: width ratio 1.436
skewness alone: width ratio (0.8 / 0.2) 1.613
phonon 92 meV, dielectric constants 5.3, 9.0
phonon absorption rate at kT = 3.703e+12 1/s
Nc = 3.137e+18 1/cm3; mobility factor at 1e+18 1/cm3 = 0.957
nonparabolicity kT/gap = 0.0065 for gap 4.0 eV
field for drift speed = thermal speed, x=0.2: 14.3 kV/cm
electron wavelength at kT = 15.3 nm
\end{verbatim}
